**Oxygen-neighbour counts at ideal and disturbed Si(001)-oxide interfaces**

The program builds a periodic diamond lattice, finds its bonds by distance and counts the oxygen neighbours of each silicon atom. Si$^{k+}$ has $k$ oxygen neighbours and areal density $n_k$; $a$ is the lattice constant and $N=2/a^2$ is the density of one (001) layer. For the ideal interface it asserts that Si$^{2+}$ is the only intermediate state, with density $N=6.781\times10^{14}$ cm$^{-2}$, and the two cell sizes give the same value. It also asserts that a full dimer layer gives only Si$^{1+}$ and that the sampled rough surface and straight steps give no Si$^{3+}$. For oxygen inserted in one plane of back bonds, three correlated patterns satisfy $n_1+2n_2+n_3=2N$, while a deeper insertion breaks this rule. Random insertion with probability $p=0.2$ gives sampled fractions 0.322, 0.678 and 0.322, against 0.320, 0.680 and 0.320 from the formula. The output also sizes photoelectron attenuation, miscut steps and the mismatch between crystal bonds and silica links; if the silica links keep random directions and bulk density right up to the interface, the last leaves about 50% of the cut bonds without a link to the oxide. An ordered first oxide layer can change this share, and a suitable one can accept all the cut bonds.

## Verification by program

```python
"""
Result under test: at a flat, unreconstructed Si(001)-oxide interface whose cut
bonds each end on a separate oxygen atom, the only intermediate silicon state
is Si2+, with density N = 2/a^2. Departures from it (dimers, steps, inserted oxygen) give
Si1+ and Si3+ according to bond-counting rules that are tested here.

Symbols: a = cubic lattice constant; Si^k+ = silicon with k oxygen neighbours;
n_k = its areal density; N = atoms per area in one (001) layer;
p = probability that a back bond of the top layer contains an oxygen atom.
Coordinates are in units of a/4. An oxidised bond is Si-O-Si instead of Si-Si.
"""
import numpy as np
from scipy import constants
from scipy.spatial import cKDTree

rng = np.random.default_rng(7)
a_nm = constants.value("lattice parameter of silicon") * 1e9
a_cm = a_nm * 1e-7
TOP = 6          # last crystal layer of the ideal interface
LAYERS = 10      # silicon layers in the network, including the oxide side


class Network:
    """Diamond network, periodic in x and y, with m by m cubic cells."""

    def __init__(self, m):
        self.m = m
        self.width = 4 * m
        self.sites = np.array([
            (x, y, z) for z in range(LAYERS)
            for x in range(4 * m) for y in range(4 * m)
            if x % 2 == y % 2 == z % 2
            and (x + y + z) % 4 == (0 if z % 2 == 0 else 3)])
        self.x, self.y, self.z = self.sites.T
        self.bonds = find_bonds(self.sites, self.width, 1.8)
        first, second = self.bonds.T
        first_is_low = self.z[first] < self.z[second]
        self.low = np.where(first_is_low, first, second)
        self.high = np.where(first_is_low, second, first)
        self.inner = (self.z > 0) & (self.z < LAYERS - 1)
        self.per_layer = int(np.sum(self.z == TOP))
        self.area_cm2 = (m * a_cm) ** 2

    def oxidised_outside(self, kept):
        """All bonds are oxidised except those joining two kept atoms."""
        return ~(kept[self.low] & kept[self.high])

    def oxygen_neighbours(self, oxidised):
        return np.bincount(self.bonds[oxidised].ravel(),
                           minlength=len(self.sites))

    def census(self, oxidised, weights=None):
        """Numbers (or weighted sums) of Si1+, Si2+, Si3+."""
        state = self.oxygen_neighbours(oxidised)[self.inner]
        w = None if weights is None else weights[self.inner]
        return np.bincount(state, weights=w, minlength=5)[1:4]


def find_bonds(positions, width, cutoff):
    wrapped = np.array(positions, dtype=float)
    wrapped[:, :2] %= width
    tree = cKDTree(wrapped, boxsize=[width, width, 1000.0])
    return tree.query_pairs(cutoff, output_type="ndarray")


# Lattice and ideal interface, in two cell sizes
ideal_density = []
for m in (6, 12):
    net = Network(m)
    up = np.bincount(net.low, minlength=len(net.sites))
    down = np.bincount(net.high, minlength=len(net.sites))
    assert np.all(up[net.inner] == 2) and np.all(down[net.inner] == 2)
    ideal = net.oxidised_outside(net.z <= TOP)
    counts = net.census(ideal)
    assert counts[0] == 0 and counts[2] == 0 and counts[1] > 0
    state = net.oxygen_neighbours(ideal)
    assert np.all(state[net.z == TOP] == 2)
    assert np.all(state[net.z < TOP] == 0)
    assert np.all(state[(net.z > TOP) & net.inner] == 4)
    ideal_density.append(counts[1] / net.area_cm2)
N = 2 / a_cm**2
assert np.allclose(ideal_density, N, rtol=1e-12)
cell_shift = ideal_density[1] - ideal_density[0]
n_layer = net.per_layer

# Dimers: move top atoms together in pairs, then count neighbours by distance
kept = net.z <= TOP
shift = (2 * np.sqrt(2) - np.sqrt(3)) / (2 * np.sqrt(2))
positions = net.sites.astype(float)
sign = np.where(((net.x + net.y - 2) // 4) % 2 == 0, 1.0, -1.0)
positions[:, :2] += ((net.z == TOP) * sign * shift)[:, None]
dimer_bonds = find_bonds(positions[kept], net.width, 1.9)
coordination = np.bincount(dimer_bonds.ravel(), minlength=kept.sum())
dimer_oxygen = 4 - coordination
z_kept = net.z[kept]
assert np.all(dimer_oxygen[z_kept == TOP] == 1)
assert np.all(dimer_oxygen[(z_kept < TOP) & (z_kept > 0)] == 0)
dimer_si1 = np.sum(dimer_oxygen[z_kept == TOP] == 1) / net.area_cm2

# Roughness: remove atoms only after both of their upper neighbours are gone
kept = net.z <= TOP
for sweep in range(4):
    kept_above = np.bincount(net.low[kept[net.high]], minlength=len(net.sites))
    removable = kept & (kept_above == 0) & (net.z >= 3)
    kept = kept & ~(removable & (rng.random(len(kept)) < 0.4))
rough = net.census(net.oxidised_outside(kept))
assert rough[0] > 0 and rough[2] == 0
assert rough[0] + 2 * rough[1] == 2 * n_layer

# Straight steps: the active edge direction turns by 90 degrees per layer
edge_length_nm = 2 * np.sqrt(2) * net.m * a_nm
for top in (TOP, TOP - 1):
    line_density = []
    for coordinate in (net.x - net.y, net.x + net.y):
        strip = (coordinate % net.width) < net.width // 2
        kept = (net.z < top) | ((net.z == top) & ~strip)
        step = net.census(net.oxidised_outside(kept))
        assert step[2] == 0
        line_density.append(step[0] / edge_length_nm)
    if top == TOP - 1:
        line_density.reverse()
    assert np.isclose(line_density[0], np.sqrt(2) / a_nm, rtol=1e-12)
    assert line_density[1] == 0
active_edge, passive_edge = line_density

# One inserted oxygen, in a back bond and then in a deeper bond
back_bonds = np.flatnonzero(net.z[net.high] == TOP)
single = ideal.copy()
single[back_bonds[0]] = True
assert np.array_equal(net.census(single), [1, n_layer - 1, 1])
deep = ideal.copy()
deep[np.flatnonzero(net.z[net.high] == TOP - 2)[0]] = True
deep_counts = net.census(deep)
assert np.array_equal(deep_counts, [2, n_layer, 0])
assert deep_counts @ [1, 2, 1] != 2 * n_layer

# Correlated patterns in one bond plane: whole upper atoms, whole lower atoms, mix
chosen_atom = rng.random(len(net.sites)) < 0.25
upper_pattern = chosen_atom[net.high[back_bonds]]
lower_pattern = chosen_atom[net.low[back_bonds]]
mixed_pattern = upper_pattern | lower_pattern
pattern_counts = []
for pattern in (upper_pattern, lower_pattern, mixed_pattern):
    oxidised = ideal.copy()
    oxidised[back_bonds] = pattern
    result = net.census(oxidised)
    assert result @ [1, 2, 1] == 2 * n_layer
    pattern_counts.append(result)
assert pattern_counts[0][0] > 0 and pattern_counts[0][2] == 0
assert pattern_counts[1][0] == 0 and pattern_counts[1][2] > 0

# Random insertion, with and without photoelectron attenuation; the signals assume
# equal cross-sections for all states and a layer spacing not widened by oxygen
attenuation_nm = 0.7
layer_nm = a_nm / 4
transmission = np.exp(-layer_nm / attenuation_nm)
slices = 20000
assert np.isclose((1 - layer_nm / attenuation_nm / slices) ** slices,
                  transmission, rtol=1e-5)
weights = np.exp((net.z - TOP) * layer_nm / attenuation_nm)


def insertion_law(p, lower_weight=1.0):
    one_bond = 2 * p * (1 - p)
    return np.array([one_bond * lower_weight,
                     (1 - p) ** 2 + p**2 * lower_weight, one_bond])


draws = 400
for p in (0.0, 0.2, 0.5, 0.8, 1.0):
    mean_count, mean_signal = np.zeros(3), np.zeros(3)
    for draw in range(draws):
        oxidised = ideal.copy()
        oxidised[back_bonds] = rng.random(len(back_bonds)) < p
        mean_count += net.census(oxidised) / (draws * n_layer)
        mean_signal += net.census(oxidised, weights) / (draws * n_layer)
    # sampling error is about 0.0015, so 0.008 is about five standard errors
    assert np.allclose(mean_count, insertion_law(p), atol=0.008)
    assert np.allclose(mean_signal, insertion_law(p, transmission), atol=0.008)
    if p == 0.2:
        sampled = mean_count.copy()
p = 0.2
fractions = insertion_law(p)
densities = fractions * N
signals = insertion_law(p, transmission)

# Miscut: alternating active and passive edges on equally wide terraces
miscut_deg = 0.2
terrace_nm = layer_nm / np.tan(np.radians(miscut_deg))
miscut_si1 = 0.5 * (active_edge + passive_edge) / terrace_nm * 1e14

# Bonds crossing a plane: link density times mean projected link length
crystal_links = 2 * 8 / a_cm**3
crystal_crossing = np.sum(net.z[net.high] == TOP) / net.area_cm2
assert np.isclose(crystal_links * a_cm / 4, crystal_crossing, rtol=1e-12)
cosine = rng.uniform(-1, 1, 200000)
middle = rng.uniform(-1, 1, 200000)
crossing_fraction = np.mean(np.abs(middle) < np.abs(cosine) / 2)
# links of length 1 in a box of height 2: expected crossing fraction 1/4
assert abs(crossing_fraction - 0.25) < 0.005
silica_density, silica_molar_mass, silica_si_si_nm = 2.2, 60.08, 0.31
silica_si = silica_density / silica_molar_mass * constants.N_A
silica_crossing = 2 * silica_si * silica_si_si_nm * 1e-7 / 2
excess = 2 * N - silica_crossing
assert excess > 0

print(f"Si lattice constant a: {a_nm:.4f} nm")
print(f"layer spacing a/4: {layer_nm:.4f} nm")
print(f"atoms per (001) layer, N: {N:.3e} cm^-2")
print(f"cut bonds at ideal interface, 2N: {2*N:.3e} cm^-2")
print(f"atoms per layer in the large test cell: {n_layer}")
print(f"ideal cell count Si1+, Si2+, Si3+: {counts.tolist()}")
print(f"ideal Si2+ density from cell count: {ideal_density[1]:.3e} cm^-2")
print(f"shift from 6x6 to 12x12 cells: {cell_shift:.1e} cm^-2")
print(f"full dimer layer, Si1+ density: {dimer_si1:.3e} cm^-2")
print(f"rough cell count Si1+, Si2+, Si3+: {rough.tolist()}")
print(f"one back-bond oxygen, cell count: {net.census(single).tolist()}")
print(f"one deeper oxygen, cell count: {deep_counts.tolist()}")
print(f"whole upper atoms oxidised, count: {pattern_counts[0].tolist()}")
print(f"whole lower atoms up-oxidised, count: {pattern_counts[1].tolist()}")
print(f"mixed one-plane pattern, count: {pattern_counts[2].tolist()}")
print(f"chosen insertion probability p: {p:.1f}")
for k in range(3):
    print(f"n{k+1}/N formula, sampled: {fractions[k]:.3f}, {sampled[k]:.3f}")
for k in range(3):
    print(f"example Si{k+1}+ density: {densities[k]:.3e} cm^-2")
print(f"example total intermediate density: {densities.sum():.3e} cm^-2")
print(f"example total divided by N: {fractions.sum():.3f}")
print(f"n1/N, n2/N, n3/N at p=0.5: {insertion_law(0.5).tolist()}")
print(f"rough attenuation length: {attenuation_nm:.1f} nm")
print(f"transmission through one layer spacing: {transmission:.3f}")
for k in range(3):
    print(f"example Si{k+1}+ signal / ideal Si2+ signal: {signals[k]:.3f}")
print(f"rough miscut: {miscut_deg:.1f} degrees")
print(f"terrace width: {terrace_nm:.1f} nm")
print(f"Si1+ on active step edge: {active_edge:.3f} nm^-1")
print(f"Si1+ on passive step edge: {passive_edge:.3f} nm^-1")
print(f"Si1+ density from miscut steps: {miscut_si1:.2e} cm^-2")
print(f"miscut Si1+ as share of N: {100*miscut_si1/N:.2f} %")
print(f"rough silica density: {silica_density:.1f} g/cm^3")
print(f"silica molar mass: {silica_molar_mass:.2f} g/mol")
print(f"rough Si-Si distance in silica: {silica_si_si_nm:.2f} nm")
print(f"silicon density in silica: {silica_si:.2e} cm^-3")
print(f"silica links crossing a plane, if random at bulk density: {silica_crossing:.1e} cm^-2")
print(f"cut crystal bonds without a silica link in this estimate: {excess:.1e} cm^-2")
print(f"their share of all cut bonds: {100*excess/(2*N):.0f} %")
print(f"bridging oxygens needed to pair them: {excess/2:.1e} cm^-2")
print("all tests passed")
```

Running it gives:

```
Si lattice constant a: 0.5431 nm
layer spacing a/4: 0.1358 nm
atoms per (001) layer, N: 6.781e+14 cm^-2
cut bonds at ideal interface, 2N: 1.356e+15 cm^-2
atoms per layer in the large test cell: 288
ideal cell count Si1+, Si2+, Si3+: [0, 288, 0]
ideal Si2+ density from cell count: 6.781e+14 cm^-2
shift from 6x6 to 12x12 cells: 0.0e+00 cm^-2
full dimer layer, Si1+ density: 6.781e+14 cm^-2
rough cell count Si1+, Si2+, Si3+: [186, 195, 0]
one back-bond oxygen, cell count: [1, 287, 1]
one deeper oxygen, cell count: [2, 288, 0]
whole upper atoms oxidised, count: [108, 234, 0]
whole lower atoms up-oxidised, count: [0, 234, 108]
mixed one-plane pattern, count: [84, 204, 84]
chosen insertion probability p: 0.2
n1/N formula, sampled: 0.320, 0.322
n2/N formula, sampled: 0.680, 0.678
n3/N formula, sampled: 0.320, 0.322
example Si1+ density: 2.170e+14 cm^-2
example Si2+ density: 4.611e+14 cm^-2
example Si3+ density: 2.170e+14 cm^-2
example total intermediate density: 8.950e+14 cm^-2
example total divided by N: 1.320
n1/N, n2/N, n3/N at p=0.5: [0.5, 0.5, 0.5]
rough attenuation length: 0.7 nm
transmission through one layer spacing: 0.824
example Si1+ signal / ideal Si2+ signal: 0.264
example Si2+ signal / ideal Si2+ signal: 0.673
example Si3+ signal / ideal Si2+ signal: 0.320
rough miscut: 0.2 degrees
terrace width: 38.9 nm
Si1+ on active step edge: 2.604 nm^-1
Si1+ on passive step edge: 0.000 nm^-1
Si1+ density from miscut steps: 3.35e+12 cm^-2
miscut Si1+ as share of N: 0.49 %
rough silica density: 2.2 g/cm^3
silica molar mass: 60.08 g/mol
rough Si-Si distance in silica: 0.31 nm
silicon density in silica: 2.21e+22 cm^-3
silica links crossing a plane, if random at bulk density: 6.8e+14 cm^-2
cut crystal bonds without a silica link in this estimate: 6.7e+14 cm^-2
their share of all cut bonds: 50 %
bridging oxygens needed to pair them: 3.4e+14 cm^-2
all tests passed
```
